# Axial potential decay in a gate-all-around Schottky wire

A semiconductor wire of radius \(R\) and permittivity \(\varepsilon_s\) lies along the \(z\) axis. An oxide shell of thickness \(t\) and permittivity \(\varepsilon_o\) surrounds it, and an ideal gate covers the cylinder \(r=b=R+t\). A metallic silicide contact ends the wire at \(z=0\); the semiconductor fills \(z>0\) and is long enough for the far contact to be ignored.

The wire is undoped and below threshold, so its charge is neglected. The interfaces carry no charge and everything is axially symmetric. Far from the contact the electrostatic potential is a constant, fixed by the gate voltage and the work functions. Let \(\psi(r,z)\) be the deviation from that constant. It vanishes on the gate and far along the wire.

## (a) The radial problem

**Separate the equation for \(\psi\). Show that the modes decay without oscillation, and find a minimum principle for the longest decay length.**

With no charge, \(\nabla\cdot(\varepsilon\nabla\psi)=0\). Insert \(\psi=f(r)Z(z)\) in either layer and divide by \(\varepsilon fZ\):

\[
\frac{(rf')'}{rf}=-\frac{Z''}{Z}.
\]

The left side depends on \(r\) and the right side on \(z\), so both equal a constant, called \(-k^2\). It is the same in both layers, because \(\psi\) and \(\varepsilon\,\partial_r\psi\) must match at \(r=R\) for every \(z\), and \(f\) and \(f'\) cannot both vanish there. Hence \(Z''=k^2Z\) and

\[
(\varepsilon r f')'+k^2\varepsilon r f=0. \tag{1}
\]

At \(r=R\), \(f\) and \(\varepsilon f'\) are continuous; on the axis \(f\) is regular; and \(f(b)=0\). Multiply (1) by \(f^*\) and integrate from 0 to \(b\). The boundary term \(\varepsilon r f^*f'\) vanishes at both ends and is continuous at \(R\), so

\[
k^2=\frac{\int_0^b\varepsilon r|f'|^2dr}{\int_0^b\varepsilon r|f|^2dr}>0. \tag{2}
\]

The numerator cannot vanish, since a constant \(f\) with \(f(b)=0\) is zero. Thus \(k\) is real, and the decaying solution is \(Z=e^{-z/\lambda}\) with \(\lambda=1/k>0\).

For the minimum principle, start a regular solution of (1) with \(f(0)=1\). At \(k=0\) it is constant. As \(k\) grows, its first zero enters through \(r=b\): a zero appearing inside would have \(f=f'=0\), which forces \(f\) to vanish everywhere. The first \(k\) with \(f(b)=0\), called \(k_1\), therefore belongs to a mode \(f_1\) that is positive for \(r<b\).

Take any real, continuous, piecewise smooth trial function \(u\) with \(u(b)=0\), and write \(u=f_1w\). Then

\[
u'^2=f_1'(f_1w^2)'+f_1^2w'^2 ,
\]

as expanding both sides shows. Multiply by \(\varepsilon r\), integrate the first term by parts and use (1):

\[
\int_0^b\varepsilon r u'^2dr
=k_1^2\int_0^b\varepsilon r u^2dr+\int_0^b\varepsilon r f_1^2w'^2dr. \tag{3}
\]

The last term is not negative. The quotient (2), evaluated with any trial function, is therefore at least \(k_1^2\). So \(k_1\) is the smallest eigenvalue, and \(\lambda_1=1/k_1\) is the longest decay length.

## (b) The eigenvalue equation

**Derive the equation for \(k\). Check it for equal permittivities and for a vanishing oxide.**

Within a layer, (1) is \(f''+f'/r+k^2f=0\), Bessel's equation of order zero in the variable \(kr\). Its solutions are \(J_0(kr)\) and \(Y_0(kr)\). The second diverges on the axis, so in the wire

\[
f=A J_0(kr).
\]

In the oxide both are allowed. The combination that vanishes at the gate is

\[
f=C\,[J_0(kr)Y_0(kb)-Y_0(kr)J_0(kb)].
\]

Since \(J_0'=-J_1\) and \(Y_0'=-Y_1\), define the values at the interface

\[
\begin{aligned}
P&=J_0(kR)Y_0(kb)-Y_0(kR)J_0(kb),\\
Q&=J_1(kR)Y_0(kb)-Y_1(kR)J_0(kb).
\end{aligned}
\]

Continuity of \(f\) and of \(\varepsilon f'\), the latter after removal of the common factor \(-k\), gives

\[
A J_0(kR)-CP=0,\qquad A\varepsilon_sJ_1(kR)-C\varepsilon_oQ=0.
\]

A solution other than \(A=C=0\) requires a zero determinant:

\[
\boxed{\;\varepsilon_sJ_1(kR)\,P=\varepsilon_oJ_0(kR)\,Q\;} \tag{4}
\]

This product form has no poles for \(k>0\). It also keeps a mode with a node at \(r=R\), which division by \(J_0(kR)P\) would lose.

For \(\varepsilon_s=\varepsilon_o\), the terms with \(Y_0(kb)\) cancel:

\[
J_1P-J_0Q=-J_0(kb)[J_1Y_0-J_0Y_1]_{kR}=-\frac{2}{\pi kR}J_0(kb),
\]

where the bracket is the Wronskian \(2/(\pi kR)\). So \(J_0(kb)=0\) and \(\lambda_1=b/j_{01}\), with \(j_{01}=2.4048\) the first zero of \(J_0\). The interface has no effect, as it should.

For \(t\to0\), \(P\to0\), while \(Q\) tends to the same Wronskian and stays finite. Equation (4) then requires \(J_0(kR)=0\), so \(\lambda_1\to R/j_{01}\).

## (c) The parabolic approximation

**Replace the radial profile in the wire by a parabola and treat the oxide as a radial capacitor. Find the decay length.**

Regularity on the axis excludes a linear term, so take \(\psi\simeq c_0(z)+c_2(z)r^2\). If the oxide field is radial, \(r\,\partial_r\psi\) is constant there and \(\psi\) falls logarithmically to zero at the gate. With \(\Lambda=\ln(b/R)=\ln(1+t/R)\), the match at the interface is

\[
\varepsilon_s\partial_r\psi\big|_{R^-}=-C_o\psi(R),\qquad C_o=\frac{\varepsilon_o}{R\Lambda}. \tag{5}
\]

For the parabola this reads \(2\varepsilon_sRc_2=-C_o(c_0+c_2R^2)\), or

\[
c_0=-c_2\left(R^2+\frac{2\varepsilon_sR^2\Lambda}{\varepsilon_o}\right).
\]

Laplace's equation becomes \(c_0''+c_2''r^2+4c_2=0\). A parabola cannot satisfy it at every radius. Imposed on the axis, it gives \(c_0''=-4c_2=c_0/\lambda_p^2\), with

\[
\boxed{\;\lambda_p^2=\frac{R^2}{4}+\frac{\varepsilon_sR^2}{2\varepsilon_o}\ln\!\left(1+\frac tR\right)\;} \tag{6}
\]

The choice of the axis matters. Averaged over the cross-section, where \(\langle r^2\rangle=R^2/2\), the equation concerns \(\bar\psi=c_0+c_2R^2/2\) and reads \(\bar\psi''=-4c_2\). Then \(\lambda^2=\bar\psi/(-4c_2)=\lambda_p^2-R^2/8\), so the first term of (6) becomes \(R^2/8\). Imposed at the surface, the equation makes that term zero.

Equation (6) has a second use. A uniform charge density \(\rho\) in a long wire produces a true parabola with \(4c_2=-\rho/\varepsilon_s\) and the same condition (5). The axis potential due to that charge is therefore \(\rho\lambda_p^2/\varepsilon_s\).

## (d) The sign of the error

**Is \(\lambda_p\) an upper or a lower bound on \(\lambda_1\)? Separate the error of the parabola from that of the radial oxide field.**

Introduce an intermediate model: keep the radial oxide field (5), but solve the wire with \(J_0(kr)\). Its longest length is \(\lambda_L=R/x\), where \(x\) is the lowest positive root of

\[
xJ_1(x)=BJ_0(x),\qquad B=\frac{C_oR}{\varepsilon_s}=\frac{\varepsilon_o}{\varepsilon_s\Lambda}. \tag{7}
\]

This root lies between 0 and \(j_{01}\), because \(xJ_1/J_0\) rises from zero to infinity there.

*Error of the parabola.* The oxide term in (6) is \(R^2/(2B)\). Write \(\lambda_L^2=R^2/(2B)+gR^2\). With (7) and \(J_0+J_2=2J_1/x\),

\[
g=\frac1{x^2}-\frac{J_0}{2xJ_1}=\frac{2J_1/x-J_0}{2xJ_1}=\frac{J_2(x)}{2xJ_1(x)}.
\]

To bound \(g\), take the logarithmic derivative of the product \(J_1(x)=\tfrac x2\prod_n(1-x^2/j_{1n}^2)\), where \(j_{1n}\) are the positive zeros of \(J_1\), and use \(J_1'=J_1/x-J_2\):

\[
\frac{J_2}{J_1}=\sum_n\frac{2x}{j_{1n}^2-x^2},\qquad g=\sum_n\frac1{j_{1n}^2-x^2}.
\]

Every term increases with \(x\) on the interval in question. For small \(x\), \(J_1\simeq x/2\) and \(J_2\simeq x^2/8\) give \(g\to1/8\). At \(x=j_{01}\), \(J_0=0\) gives \(g=1/j_{01}^2=0.1729\). Hence

\[
\frac18<g<0.173<\frac14,\qquad \lambda_p^2-\lambda_L^2=\left(\tfrac14-g\right)R^2>0 .
\]

The axis parabola makes the length too large for a given oxide condition, whereas the averaged parabola makes it too small.

*Error of the radial oxide field.* For the intermediate mode, the integration that led to (2) gives

\[
\frac1{\lambda_L^2}=\frac{\int_0^R\varepsilon_s r f'^2dr+C_oRf(R)^2}{\int_0^R\varepsilon_s r f^2dr}.
\]

Extend this \(f\) into the oxide as \(f(R)\ln(b/r)/\Lambda\) and use it as a trial function in (2). The oxide adds to the numerator

\[
\int_R^b\varepsilon_o r\,\frac{f(R)^2}{\Lambda^2r^2}\,dr=\frac{\varepsilon_of(R)^2}{\Lambda}=C_oRf(R)^2,
\]

which is the term already present. The denominator gains the positive integral of \(\varepsilon_orf^2\) over the oxide. The quotient therefore falls below \(1/\lambda_L^2\), and so \(\lambda_1>\lambda_L\). Physically, the potential in the oxide also varies along \(z\), and the axial flux that the capacitor picture leaves out lengthens the decay.

The two errors of \(\lambda_p\) have opposite signs, so it is not a bound. For a vanishing oxide, \(\lambda_p\to R/2\) and \(\lambda_1\to R/j_{01}\), so \(\lambda_p\) is too long by a factor \(j_{01}/2=1.202\). For a thick oxide, take the trial function \(\sin[\pi(r-R)/t]\) in the oxide and zero in the wire. The integrals of \(r\cos^2\) and \(r\sin^2\) over the shell are equal, because their difference \(\int_0^t(R+s)\cos(2\pi s/t)\,ds\) vanishes. The quotient is then \((\pi/t)^2\), and

\[
\lambda_1\ge t/\pi .
\]

This bound grows linearly with \(t\), but \(\lambda_p\) grows as the square root of a logarithm. For thick oxides \(\lambda_p\) is therefore too short, and by continuity the two lengths are equal at some intermediate thickness.

## (e) A silicon wire

**Evaluate the lengths for \(R=5\) nm, \(t=1.5\) nm and relative permittivities 11.7 and 3.9, and locate the crossover.**

Here \(\Lambda=\ln1.3=0.2624\), and the oxide term is \(25\times1.5\times0.2624=9.84\) nm². Thus

\[
\lambda_p=\sqrt{6.25+9.84}\ \text{nm}=4.01\ \text{nm}.
\]

The lowest root of (4) is \(k_1R=1.349\), so \(\lambda_1=5/1.349=3.71\) nm. Relative to \(\lambda_1\), the parabolic length is 8.2% too large. The intermediate model has \(g=0.1362\) and \(\lambda_L=\sqrt{9.84+3.40}=3.64\) nm, 1.8% too small. In terms of \(\lambda^2\), the parabola adds 2.85 nm² and the missing axial oxide field removes 0.49 nm². The averaged parabola gives 3.60 nm, 2.8% too small.

With \(R\) and both permittivities held fixed, the oxide thickness changes the comparison as follows; the error is relative to \(\lambda_1\).

| \(t\) (nm) | \(\lambda_1\) (nm) | \(\lambda_p\) (nm) | error |
|---:|---:|---:|---:|
| 0.5 | 2.70 | 3.13 | +16% |
| 1.5 | 3.71 | 4.01 | +8.2% |
| 3 | 4.79 | 4.89 | +1.9% |
| 5 | 5.90 | 5.68 | −3.8% |
| 10 | 8.06 | 6.89 | −15% |
| 20 | 11.85 | 8.16 | −31% |

The crossover is at \(t=0.721R=3.60\) nm. With oxide permittivities of 11.7 and 20 it moves to \(0.751R\) and \(0.772R\), a weak dependence over this range. The middle value can be checked by hand, since equal permittivities give \(\lambda_1=b/j_{01}\): at \(t/R=0.751\), both \(\tfrac14+\tfrac12\ln1.751\) and \((1.751/2.4048)^2\) equal 0.530. Near the crossover \(\lambda_p\) is accurate because the two errors of part (d) cancel.

## (f) What the length means for the contact

**An electron tunnels from the silicide through the barrier near the contact. How does an error in \(\lambda\) enter, and what does the one-exponential model leave out?**

Take the contact barrier as 0.65 eV and the interior band edge as 0.25 eV, both above the silicide Fermi level. The band edge then drops by \(\Delta=0.40\) eV. Let the electron have energy \(\eta=0.10\) eV above the interior edge and tunnelling mass \(m=0.19\,m_0\), the value for the lowest silicon valleys in a wire along [100]. For a barrier \(\Delta e^{-z/\lambda}\), measured from the interior edge, the WKB exponent is

\[
S=\frac{2\sqrt{2m}}{\hbar}\int_0^w\sqrt{\Delta e^{-z/\lambda}-\eta}\;dz,\qquad w=\lambda\ln\frac\Delta\eta .
\]

Let \(v\) be the square root. Then \(v^2+\eta=\Delta e^{-z/\lambda}\) and \(dz=-2\lambda v\,dv/(v^2+\eta)\). Since \(v^2/(v^2+\eta)=1-\eta/(v^2+\eta)\),

\[
S=\frac{4\lambda\sqrt{2m}}{\hbar}\left[\sqrt{\Delta-\eta}-\sqrt\eta\,\arctan\sqrt{\frac{\Delta-\eta}{\eta}}\right]. \tag{8}
\]

At fixed energies and mass \(S\) is proportional to \(\lambda\), so a relative error in \(\lambda\) passes unchanged into the exponent. The bracket is \(0.5477-0.3162\times1.0472=0.2166\) eV\(^{1/2}\). With \(\sqrt{2m}/\hbar=2.233\) nm⁻¹ eV\(^{-1/2}\), \(\lambda_1\) gives \(S=7.17\) and \(e^{-S}=7.7\times10^{-4}\). The parabolic length gives 7.76 and \(4.3\times10^{-4}\), smaller by a factor of 1.8.

A single exponential starting at the full drop is itself an approximation, because the contact excites higher modes. The second length is 1.25 nm. Over the first 5 nm, the second mode shrinks relative to the first by \(\exp[-5(1/1.249-1/3.706)]=0.07\), so it matters mainly close to the contact.

To size this effect, Laplace's equation was solved in two dimensions by finite elements with 0.125 nm spacing. A silicide cylinder of radius 5 nm occupied \(z\le0\), inside the same oxide and gate, with one value of \(\psi\) on all its faces. Between \(z=20\) and 30 nm the potential decayed with a length of 3.705 nm, on the axis and at the wire surface alike, which agrees with \(\lambda_1\). The amplitude of the first mode on the axis, however, was 1.25 times the contact value. Along the axis, the barrier at the electron's energy was 5.9 nm wide instead of \(3.706\ln4=5.1\) nm, and \(S\) rose to 8.65 (mesh refinement at the silicide edge lowers this by about 0.01), with \(e^{-S}=1.8\times10^{-4}\). On this path the near field changes \(S\) more than the choice between \(\lambda_1\) and \(\lambda_p\) does. That \(\lambda_p\) gives the closer exponent here is a compensation: its far decay is wrong. The axis is also where the barrier is widest. Towards the wire surface it is narrower and \(S\) is smaller. This alone does not show that an electron spread over the cross-section tunnels more easily, because at a given total energy its confinement energy raises the barrier.

The parameters are rough values for a silicon nanowire transistor with nickel-silicide contacts and an SiO₂ shell. Real shells can be thicker; 10 nm of oxide would raise \(\lambda_1\) to about 8.1 nm. When such a device is switched on, mobile charge can no longer be neglected. In the example at 300 K the bulk density of states gives an interior electron density of about \(1.7\times10^{15}\) cm⁻³, an overestimate because confinement raises the band edge. By the charge formula of part (c), even this density shifts the axis potential by only 0.04 mV. The shift reaches the thermal voltage, 26 mV, near \(10^{18}\) cm⁻³. At such densities the equation is no longer Laplace's, and \(\lambda_1\) does not describe the decay.

Other omissions alter the barrier rather than the roots of (4). The planar image-force formula, with the computed axis field of 0.70 MV/cm at the contact, lowers the barrier by about 0.09 eV. This is a large correction for tunnelling and acts to increase it. Confinement between hard walls raises the band edge by roughly 28 meV for silicon valleys with transverse masses 0.19 and 0.92 \(m_0\), here replaced by one mass from their mean inverse. The oxide field over the silicide, away from its edge, is \(0.40\ \text{V}/(5\times0.2624\ \text{nm})\), or 3.0 MV/cm. That is below the roughly 10 MV/cm at which good SiO₂ breaks down, but the field is higher at the silicide's sharp edge. An oxide as thin as 1.5 nm also passes a direct tunnelling current well below breakdown, which the ideal gate leaves out. The remaining values are in the numerical output.

## Computed values

```
R = 5.0 nm, t = 1.5 nm, eps_s = 11.7, eps_ox = 3.9
first zero of J0: 2.4048
Bessel lambda_1, lambda_2, lambda_3: 3.706, 1.249, 0.729 nm
k1 R = 1.3493, k1 b = 1.7541
parabolic, axis: 4.011 nm
parabolic, average: 3.601 nm
parabolic, surface: 3.137 nm
exact wire, radial oxide field: 3.639 nm
core coefficient g: 0.1362
upper limit of g, 1/j01^2: 0.1729
error of axis parabola: 8.24 %
error of average parabola: -2.84 %
error of radial oxide field: -1.80 %
error of axis parabola at t -> 0: 20.2 %
surface/axis potential, Bessel: 0.5941
surface/axis potential, parabola: 0.6115
t (nm), lambda_1, radial-oxide, parabolic (nm), parabolic error (%)
  0.5   2.703   2.697   3.134   15.95
  1.5   3.706   3.639   4.011    8.24
  3.0   4.795   4.574   4.886    1.91
  5.0   5.902   5.407   5.678   -3.80
 10.0   8.065   6.663   6.888  -14.59
 20.0  11.846   7.971   8.161  -31.11
crossover t/R, eps_ox = 3.9: 0.721 (t = 3.60 nm)
crossover t/R, eps_ox = 11.7: 0.751 (t = 3.75 nm)
crossover t/R, eps_ox = 20.0: 0.772 (t = 3.86 nm)
2D far decay, axis and surface: 3.705, 3.705 nm
2D first-mode amplitude on axis: 1.25
barrier, interior edge, carrier above edge: 0.65, 0.25, 0.10 eV
band drop from contact to interior: 0.40 eV
tunnel mass: 0.19 m0
barrier width, exponential and 2D axis: 5.14, 5.92 nm
WKB exponent, exp(-S), lambda_1: 7.17, 7.70e-04
WKB exponent, exp(-S), parabolic: 7.76, 4.27e-04
WKB exponent, exp(-S), 2D axis: 8.65, 1.76e-04
T = 300 K, thermal energy: 25.85 meV
interior electron density: 1.73e+15 cm^-3
axis potential shift by this charge: 0.0431 mV
density giving a shift of kT/q: 1.04e+18 cm^-3
heavy mass, mean confinement mass: 0.92, 0.315 m0
confinement energy, mean and light mass: 28.0, 46.4 meV
2D axis field at contact: 0.70 MV/cm
image-force lowering: 0.093 eV at 0.66 nm
oxide field at silicide, away from edge: 3.05 MV/cm
```
